\section*{Error-feedback shutter control for graded alloys grown in whole atomic layers}

\section{A constant composition of one quarter}

Suppose a film is to contain one quarter of material A and three quarters of material B, but each atomic layer must be entirely A or entirely B. Rounding the composition of each layer separately gives B every time, and the film never receives any A. Instead, keep a ledger of the A content still owed. Before each layer add $1/4$ to it. If the result is at least $1/2$, grow A and subtract 1; otherwise grow B and subtract nothing.

Starting from zero, the ledger reads $1/4$ before the first layer, so B is grown. It then reads $1/2$, so A is grown and $-1/2$ is carried. The next two additions give $-1/4$ and $0$, and B is grown both times. The sequence is BABB, the ledger is back at zero, and the pattern repeats. The carried error takes the values $+1/4,-1/2,-1/4,0$ and never exceeds half a layer in size. The same holds for every graded target.

\section{The scheme and what it guarantees}

Measure depth $s$ in atomic layers from the start of the film. Let $x(s)$ be the target fraction of A, with $0\le x(s)\le1$. Layer $n$ occupies $n-1<s<n$, and its target is the average
\begin{equation}
x_n=\int_{n-1}^{n}x(s)\,ds .
\end{equation}
Let $b_n=1$ if layer $n$ is A and $b_n=0$ if it is B. Define
\begin{equation}
S_n=\sum_{k=1}^{n}x_k,\qquad B_n=\sum_{k=1}^{n}b_k,\qquad e_n=S_n-B_n,
\end{equation}
with $e_0=0$. A positive $e_n$ means that A is missing. The controller computes
\begin{equation}
u_n=e_{n-1}+x_n,\qquad
b_n=\begin{cases}1,&u_n\ge 1/2,\\0,&u_n<1/2,\end{cases}\qquad
e_n=u_n-b_n. \label{rule}
\end{equation}

The claim is that
\begin{equation}
-\tfrac12\le e_n<\tfrac12\quad\text{for every }n, \label{bound}
\end{equation}
and that the A content between any two depths is wrong by less than one layer. Three assumptions enter: the target stays in $[0,1]$, each slot delivers one whole layer, and atoms stay in the layer where they were deposited. The guarantee concerns accumulated content. A single layer can still differ greatly from its target: an A layer where $x_n=0.1$ is wrong by 0.9.

\section{Proof of the bound}

The bound holds at $n=0$. Suppose it holds for $e_{n-1}$. Since $0\le x_n\le1$,
\begin{equation}
-\tfrac12\le u_n<\tfrac32 .
\end{equation}
If $u_n<1/2$, layer B is grown and $e_n=u_n$, which lies in $[-1/2,1/2)$. If $u_n\ge1/2$, layer A is grown and $e_n=u_n-1$. Subtracting 1 from $1/2\le u_n<3/2$ again gives $-1/2\le e_n<1/2$. Induction proves \eqref{bound}.

For two layer boundaries $m<n$, the missing A content between them is
\begin{equation}
\sum_{k=m+1}^{n}(x_k-b_k)=e_n-e_m .
\end{equation}
Both errors lie in an interval of length 1 that excludes its upper end, so $|e_n-e_m|<1$.

To include depths inside layers, define
\begin{equation}
E(s)=\int_0^s[x(s')-b(s')]\,ds',
\end{equation}
where $b(s)=b_n$ inside layer $n$. In a B layer the integrand is $x\ge0$, so $E$ does not decrease. In an A layer it is $x-1\le0$, so $E$ does not increase. Thus $E$ stays between its end values $e_{n-1}$ and $e_n$, and $-1/2\le E(s)<1/2$ at every depth. Differences of $E$ are again smaller than 1, which completes the proof.

\subsection{No sequence does better}

Inserting $e_n=S_n-B_n$ in \eqref{bound} gives $B_n\le S_n+1/2<B_n+1$, or
\begin{equation}
B_n=\left\lfloor S_n+\tfrac12\right\rfloor . \label{floor}
\end{equation}
The number of A layers is therefore an integer nearest to the accumulated target. Any other integer lies at least $1-|e_n|\ge1/2\ge|e_n|$ away from $S_n$. Hence no other sequence of whole layers has a smaller $|e_n|$ at any $n$, even if it is planned with the whole profile known in advance.

The constant $1/2$ cannot be lowered for general targets. If $x_1=1/2$, the first layer leaves an error of $+1/2$ or $-1/2$, whichever material is chosen.

\section{What a local probe sees}

A probe or an electron state that extends over several layers responds, to first order, to an average over them. Let $\rho(s)\ge0$ be a weight with a single peak of height $\rho_{\max}$, falling to zero far away. Outside the controlled film take $b=x$, so that there is no mismatch. Write the weight as a stack of horizontal slices,
\begin{equation}
\rho(s)=\int_0^{\rho_{\max}}\chi_t(s)\,dt,
\end{equation}
where $\chi_t(s)=1$ if $\rho(s)>t$ and zero otherwise. Because there is one peak, each $\chi_t$ selects one interval $I_t$. Exchanging the integrals gives
\begin{equation}
\left|\int\rho\,(b-x)\,ds\right|
\le\int_0^{\rho_{\max}}\left|\int_{I_t}(b-x)\,ds\right|dt
<\rho_{\max}. \label{weight}
\end{equation}
The last step uses the result for two arbitrary depths; the range of $E$ in a finite film is a fixed number below 1, so the inequality stays strict.

For a uniform average over $L$ layers, $\rho_{\max}=1/L$, and the average composition error is below $1/L$. This bound falls in inverse proportion to the averaging length. For a window of one layer the bound is 1 and says nothing useful. A weight with several peaks needs a larger bound, because errors under separate peaks can add.

\section{Implementation}

Exact integer arithmetic removes ambiguity at the threshold. Choose an integer $Q$ and round the accumulated target, not each $x_n$:
\begin{equation}
P_n=\left\lfloor QS_n+\tfrac12\right\rfloor,\qquad p_n=P_n-P_{n-1}.
\end{equation}
Since $S_{n-1}\le S_n\le S_{n-1}+1$, and rounding preserves order and commutes with adding the integer $Q$, one has $0\le p_n\le Q$. The fractions $p_n/Q$ are therefore valid targets. Their sum differs from $S_n$ by at most $1/(2Q)$, however long the film is. Measured against the original target, the error can therefore exceed half a layer when $Q$ is even, but by no more than $1/(2Q)$. For odd $Q$ the ledger stays within $(Q-1)/(2Q)$ of zero, so the error does not exceed half a layer. Rounding each $x_n$ separately could instead build up an error of $N/(2Q)$ over $N$ layers.

\begin{verbatim}
ledger = 0                    # units of 1/Q layer
for n = 1 to N:
    ledger = ledger + p[n]
    if 2*ledger >= Q:
        grow one layer of A
        ledger = ledger - Q
    else:
        grow one layer of B
\end{verbatim}

Each layer costs at most two additions or subtractions, one doubling and one comparison. The time is proportional to $N$, and the controller stores one number. It needs the target of the current layer but no later ones.

\subsection{Stability}

A faulty comparison does not accumulate. Suppose the effective threshold varies from layer to layer between $1/2-\eta$ and $1/2+\eta$, with $0\le\eta<1/2$. Then
\begin{equation}
-\tfrac12-\eta\le e_n<\tfrac12+\eta .
\end{equation}
To see this, assume it for $e_{n-1}$. After a B layer, $e_n=u_n\ge e_{n-1}$ keeps the lower limit, and $u_n$ was below $1/2+\eta$. After an A layer, $u_n\ge1/2-\eta$ gives the lower limit, while $e_n=e_{n-1}+x_n-1\le e_{n-1}$ keeps the upper one.

The ledger also recovers from a known disturbance, such as a layer grown in the wrong material, if the disturbance is entered. When $e_{n-1}\ge1/2$, the rule grows A and the error falls by $1-x_n$. When $e_{n-1}<-1/2$, it grows B and the error rises by $x_n$. In neither case does it jump past the allowed interval. Recovery stalls where the target offers no room: missing A cannot be made up while $x=1$, nor excess A worked off while $x=0$.

\section{A linear ramp followed by a plateau}

Let the target rise from 0 to $X$ over $M$ layers, $x(s)=Xs/M$. Then
\begin{align}
x_n&=\frac{X}{2M}\left[n^2-(n-1)^2\right]=\frac{X(2n-1)}{2M},\\
S_n&=\frac{X}{2M}\sum_{k=1}^{n}(2k-1)=\frac{Xn^2}{2M},
\end{align}
because the first $n$ odd numbers sum to $n^2$. By \eqref{floor}, the $k$-th A layer is the first with $S_n\ge k-1/2$. Solving for $n$ gives
\begin{equation}
n_k=\left\lceil\sqrt{\frac{(2k-1)M}{X}}\,\right\rceil ,\qquad n_k\le M. \label{positions}
\end{equation}

Take A as AlAs and B as GaAs; one layer here means a plane of Al or Ga together with a plane of As. Let $X=0.30$ and $M=100$, and add a further 100 layers at 0.30. The program sets the layer thickness to 0.2827 nm; this is a chosen input, and only its first two figures are meant physically. The film is then about 57 nm thick. At 0.5 layer/s each slot lasts 2 s, and growth takes 400 s.

Here $M/X=333.3$. The first two Al positions follow from $\sqrt{333.3}=18.3$ and $\sqrt{1000}=31.6$, which round up to 19 and 32. Just before the first Al layer, $S_{18}=0.30\times18^2/200=0.486$, the largest positive error in the film. One layer later $S_{19}=0.5415$, Al is grown, and the error becomes $-0.4585$. The ramp ends with $S_{100}=15$ and 15 AlAs layers, so its final error is zero.

On the plateau $S_{n+10}=S_n+3$. Equation \eqref{floor} then gives $B_{n+10}=B_n+3$, so the sequence repeats every ten layers. The first Al layers there are 102, 105, 109 and 112. At layer 105 the target sum is 16.5; the tie is resolved in favour of Al, and the error reaches $-1/2$. Over the whole film the largest and smallest errors differ by 0.986 layer, below the limit of 1.

The final target is $15+100\times0.30=45$ AlAs layers, and 45 are grown. Separate rounding would grow none, since every $x_n$ is below $1/2$. For windows of 35 whole layers, or about 10 nm, the largest error of the average Al fraction is 0.026, against a bound of $1/35=0.029$.

\section{Failure modes}

\subsection{A target outside the allowed range}

If $x_n=1.1$ throughout, even an unbroken run of A layers falls behind by 0.1 layer per slot. After 50 layers the error is 5 layers. Targets should be checked before growth; clipping them keeps the ledger bounded but changes the requested profile.

\subsection{An incorrect dose}

Suppose an A opening delivers $q$ layers instead of one, while the controller still subtracts 1. The true error is
\begin{equation}
D_n=S_n-qB_n=e_n+(1-q)B_n. \label{drift}
\end{equation}
The first term is bounded, but the second grows with the number of A layers. Feedback on a computed ledger cannot remove an error that never enters the ledger.

In the example, a dose 2\% low gives a final error of $0.02\times45=0.90$ layer. The largest error is 1.28 layers: late on the plateau $e_n=0.40$ occurs with $B_n=44$, and $0.40+0.02\times44=1.28$. Keeping the drift term alone below half a layer requires a dose error below $0.5/45=1.1\%$.

If $q$ is constant and measured, use the threshold $q/2$ and subtract $q$ after an A opening. Provided $x_n\le q$, the error then obeys
\begin{equation}
-\frac q2\le e_n<\frac q2 .
\end{equation}
Assume this for $e_{n-1}$. A B layer is chosen when $u_n<q/2$, and $u_n\ge e_{n-1}$ preserves the lower limit. An A layer is chosen when $u_n\ge q/2$, so $e_n=u_n-q\ge-q/2$; also $u_n<q/2+x_n\le3q/2$, so $e_n<q/2$.

With $q=0.98$ the corrected controller uses 46 Al openings and keeps the error within 0.49 layer. This repairs the Al ledger, not the thickness: 46 openings, each 0.02 layer short, leave the film 0.92 layer thin if the GaAs slots are correct. The proof still assigns targets by slot number. Adjusting the opening time until a whole layer is delivered repairs both.

\subsection{Shutter timing and flux transients}

The 45 Al openings are all separate. If each is 0.020 s too short, the loss is
\begin{equation}
45\times0.020\ \mathrm{s}\times0.5\ \mathrm{layer/s}=0.45\ \mathrm{layer}.
\end{equation}
A systematic timing error thus adds up like a dose error.

A source can also deliver extra flux just after its shutter opens. As a trial model, let the fractional excess $a$ relax towards zero while the shutter is open and towards $a_0=5\%$ while it is closed, both with time constant $\tau=30$ s. Initially $a=a_0$. Following each 2 s slot gives 1.7 layers of excess Al over the film.

A slow balance explains this size. Since $\tau$ is much longer than a slot, but short compared with the 200 s ramp, $a$ responds mainly to the fraction $x$ of time for which the Al shutter is open. Setting the average rate of change to zero gives
\begin{equation}
-x\frac{a}{\tau}+(1-x)\frac{a_0-a}{\tau}=0
\quad\Longrightarrow\quad a=(1-x)a_0 .
\end{equation}
The excess dose per slot is about $xa$. Summing over the profile, with $\int x^2ds=100\times0.30^2/3+100\times0.30^2=12$, gives
\begin{equation}
a_0\int x(1-x)\,ds=0.05\,(45-12)=1.65\ \text{layers},
\end{equation}
close to the slot-by-slot value of 1.69. This excess is more than three times the half-layer bound. It must either be measured and entered in the ledger, which keeps the Al content close to its target but leaves the film too thick, or be removed by adjusting the opening times.

\subsection{Surface segregation}

Let a fraction $R$ of the mobile surface content float onto the next layer, with the same $R$ for both materials and $0\le R<1$. If $P_n$ now denotes the mobile A content after deposition, then $P_n=b_n+RP_{n-1}$, and layer $n$ retains $(1-R)P_n$. Repeated substitution and summation give the total A buried,
\begin{equation}
C_n=(1-R)\sum_{j=0}^{\infty}R^jB_{n-j},
\end{equation}
where quantities with index zero or less vanish. Inserting $B=S-e$, and using $(1-R)\sum_jR^j=1$,
\begin{equation}
S_n-C_n=(1-R)\sum_{j=0}^{\infty}R^j\left[(S_n-S_{n-j})+e_{n-j}\right].
\end{equation}
The average of the errors $e$ stays between $-1/2$ and $1/2$. If $x_{\max}$ is the largest of the layer targets $x_n$, then $0\le S_n-S_{n-j}\le jx_{\max}$, and $(1-R)\sum_jjR^j=R/(1-R)$. Therefore
\begin{equation}
-\frac12\le S_n-C_n<\frac12+\frac{x_{\max}R}{1-R}.
\end{equation}
Segregation delays A but does not cause unlimited drift in this model. For $R=0.5$ and $x_{\max}=0.30$ the upper limit is 0.80 layer; the example itself stays between $-0.21$ and $+0.49$. As $R$ approaches 1, the mean delay of $R/(1-R)$ layers and the bound diverge, although the missing A can never exceed the amount $S_n$ requested so far.

\section{Reading the example as a real structure}

The example resembles a graded AlGaAs barrier grown on GaAs. The layer thickness, the growth rate and a composition near 0.3 are rough typical values. The dose, timing, overshoot and segregation parameters are trial values, varied one at a time, and must be replaced by measurements on the reactor in use. With these trial values the flux transient changes the delivered Al content most, by 1.7 layers in 45, or about 4\% of the Al; other values could change the order. The equal-$R$ segregation model is also crude for this pair, because Ga tends to stay at the surface in preference to Al. The Ga shutter has transients of its own, which change the thickness and are not included.

Strain has a smaller effect. Take AlAs to have a lattice constant larger by $f=0.14\%$ and $C_{12}/C_{11}=0.45$, both rough. Matching GaAs in the plane imposes a strain $-f$. For growth along [001], which the layer thickness of 0.28 nm also assumes, zero stress along the growth direction requires $C_{11}\varepsilon_\perp-2C_{12}f=0$, so to first order an AlAs layer is thicker than a GaAs layer by
\begin{equation}
f+\varepsilon_\perp=f\left(1+\frac{2C_{12}}{C_{11}}\right)=0.27\% .
\end{equation}
Compared with pure GaAs, the 45 AlAs layers add 0.034 nm, about 0.12 layer; to first order an alloy with the same Al content would be thicker by the same amount. Other growth directions involve $C_{44}$ as well and give a somewhat smaller value, about 0.22\% for [110] and [111].

For an electrical estimate, assume that the conduction edge at $\Gamma$ rises linearly by 1.0 eV from GaAs to AlAs, again a rough value. For a Gaussian probability density of rms width 5.0 nm, or $\sigma=17.7$ layers, \eqref{weight} bounds the error of the averaged edge by
\begin{equation}
\frac{1.0\ \mathrm{eV}}{\sqrt{2\pi}\,\sigma}=23\ \mathrm{meV}.
\end{equation}
The largest value found along this film is 1.9 meV, at a depth of 7.9 nm. It is the small difference between two much larger averages: at that depth the AlAs layers together raise the averaged edge by about 87 meV, while the target composition would raise it by about 85 meV. The bound and this value are both below $kT=26$ meV at 300 K, but they are first-order averages with a prescribed density. A real state also adjusts its density to the individual AlAs layers, which lowers its energy. In an effective-mass model with 0.067 electron masses in every layer, the lowest level of an endlessly repeated plateau lies about 7 meV below the averaged edge, a larger shift than the 1.9 meV found here. The value depends on the assumed mass: with about 0.15 electron masses in the AlAs layers it grows to about 9 meV. Band bowing, the X valleys of AlAs and atomic-scale corrections are also left out, so the 1.9 meV is not an error estimate for a measured energy level.

The plateau also differs from a random alloy in its order: it is a superlattice with a ten-layer period. Matching the accumulated composition does not make the two equivalent for properties that depend on that order. The numerical output lists selected ledger values and layer positions, together with the computed errors and bounds.

\section*{Table of computed values}
\begin{verbatim}
ramp layers 100, total layers 200, top AlAs fraction 0.30
layer thickness 0.2827 nm, film 56.54 nm
growth rate 0.50 layer/s, slot 2.0 s, total 400 s
layer: target sum, AlAs count, error (layers)
  18: 0.4860, 0, +0.4860
  19: 0.5415, 1, -0.4585
  31: 1.4415, 1, +0.4415
  32: 1.5360, 2, -0.4640
  100: 15.0000, 15, +0.0000
  101: 15.3000, 15, +0.3000
  102: 15.6000, 16, -0.4000
  105: 16.5000, 17, -0.5000
  200: 45.0000, 45, +0.0000
AlAs layer numbers in ramp: 19 32 41 49 55 61 66 71 76 80 84 88 92 95 99
AlAs layer numbers 101-120: 102 105 109 112 115 119
smallest error -0.5000 layer
largest error +0.4860 layer
largest minus smallest 0.9860 layer
separate rounding: final error 45.00 layers
best worst error, target 1/2, 10 layers: 0.50
target 1.1 for 50 layers: error 5.00 layers
window 35 layers = 9.89 nm
window composition error 0.02593, bound 0.02857
largest weighted error / bound 0.9375
Al dose per opening 0.98 layer
  unmeasured: largest error 1.2800 layer
  unmeasured: final error 0.9000 layer
  measured: largest |error| 0.4900 layer
  measured: AlAs openings 46
Al shutter openings 45, timing error 0.020 s
  timing loss 0.450 layer
flux overshoot 5.0 %, relaxation 30 s
  excess Al 1.689 layer
segregation floating fraction 0.50
  error range -0.2135 to +0.4882 layer
  upper bound 0.8000 layer
lattice mismatch 0.14 %, C12/C11 0.45
  AlAs layer thicker by 0.266 %
  film thicker by 0.0338 nm
band offset 1.00 eV, packet rms width 5.0 nm
  largest average edge error 1.86 meV at 7.92 nm
  bound 22.56 meV
  kT at 300 K: 25.85 meV
\end{verbatim}
